# Rees self-scattering and a two-valley Monte Carlo model of GaAs: a program that tests the result

```python
"""Rees self-scattering and a two-valley GaAs-type Monte Carlo model.

Result under test: exponential candidate flights at constant rate G, accepted
with probability lambda/G, have the exact survival law exp(-integral lambda dt)
if G >= lambda. The same sampler then gives the drift velocity versus field.
Valley 0 is Gamma, valley 1 stands for four equivalent L valleys.
Energies are in eV, wave numbers in 1/m, rates in 1/s; z is along the force.
Bands are parabolic. The material parameters are rounded model inputs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, trapezoid

rng = np.random.default_rng(20240)
Q, HBAR, PI = sc.e, sc.hbar, np.pi
TEMP = 300.0
KT = sc.k * TEMP / Q
MASS_REL = np.array([0.067, 0.22])
MASS = MASS_REL * sc.m_e
VALLEYS = (1, 4)
GAP = 0.300                 # L minimum above Gamma minimum
POP, IV = 0.036, 0.030      # polar optical and intervalley phonon energies
EPS_INF, EPS_S = 10.9, 12.9
D_AC = 7.0                  # acoustic deformation potential, eV
D_IV = 5.0e10               # intervalley coupling, eV/m
DENSITY, C_L = 5400.0, 1.4e11   # kg/m^3 and N/m^2
KAPPA = 1 / EPS_INF - 1 / EPS_S
N_POP = 1 / np.expm1(POP / KT)
N_IV = 1 / np.expm1(IV / KT)
BAND = HBAR**2 / (2 * MASS * Q)     # E = BAND * k^2


def dos(mass, energy):
    """States per J and m^3 for one spin and one valley."""
    root = np.sqrt(np.maximum(energy, 0) * Q)
    return (2 * mass)**1.5 * root / (4 * PI**2 * HBAR**3)


def scattering_rates(valley, energy):
    """Rows: acoustic, polar abs/em, other-valley abs/em, L-L abs/em."""
    energy = np.maximum(np.asarray(energy, float), 1e-7)
    m = MASS[valley]
    rows = [2 * PI / HBAR * (D_AC * Q)**2 * KT * Q / C_L * dos(m, energy)]
    k = np.sqrt(energy / BAND[valley])
    for sign in (1, -1):
        final = np.maximum(energy + sign * POP, 0)
        kf = np.sqrt(final / BAND[valley])
        occ = N_POP + (sign < 0)
        pref = Q**2 * (POP * Q / HBAR) * KAPPA * m * occ
        pref = pref / (4 * PI * sc.epsilon_0 * HBAR**2)
        rows.append(pref / k * np.log((k + kf) / np.abs(k - kf)))
    other = 1 - valley
    shift = GAP if valley == 1 else -GAP
    for target, number, offset in ((other, VALLEYS[other], shift),
                                   (valley, VALLEYS[valley] - 1, 0.0)):
        for sign in (1, -1):
            occ = N_IV + (sign < 0)
            pref = PI * (D_IV * Q)**2 * number * occ
            pref = pref / (DENSITY * IV * Q / HBAR)
            rows.append(pref * dos(MASS[target], energy + offset + sign * IV))
    return np.array(rows)


def polar_cosine(energy, final, r):
    """Deflection cosine for density proportional to 1/q^2, r uniform."""
    a, b = np.sqrt(energy), np.sqrt(final)
    f = 2 * a * b / (a - b)**2
    return np.clip((1 + f - (1 + 2 * f)**r) / f, -1, 1)


# Golden-rule sums with a narrow Gaussian in place of the delta function
nodes, weights = np.polynomial.legendre.leggauss(120)


def golden_rule(initial, final, target, coupling):
    width = 2e-4
    k = np.sqrt(initial / BAND[0])
    kf = np.sqrt(np.linspace(final - 8 * width, final + 8 * width, 2001)
                 / BAND[target])
    gauss = np.exp(-0.5 * ((BAND[target] * kf**2 - final) / width)**2)
    gauss /= np.sqrt(2 * PI) * width * Q
    q2 = k**2 + kf[:, None]**2 - 2 * k * kf[:, None] * nodes
    angular = (coupling(q2) * weights).sum(axis=1)
    return trapezoid(kf**2 * gauss * angular, kf) / (2 * PI * HBAR)


def polar_coupling(q2):
    return Q**2 * POP * Q * KAPPA * (N_POP + 1) / (2 * sc.epsilon_0 * q2)


def valley_coupling(q2):
    strength = HBAR**2 * (D_IV * Q)**2 / (2 * DENSITY * IV * Q)
    return 4 * strength * (N_IV + 1) * np.ones_like(q2)


def acoustic_coupling(q2):
    return (D_AC * Q)**2 * KT * Q / C_L * np.ones_like(q2)


direct = np.array([golden_rule(0.1, 0.1, 0, acoustic_coupling),
                   golden_rule(0.1, 0.1 - POP, 0, polar_coupling),
                   golden_rule(0.5, 0.5 - GAP - IV, 1, valley_coupling)])
closed = np.array([scattering_rates(0, 0.1)[0], scattering_rates(0, 0.1)[2],
                   scattering_rates(0, 0.5)[4]])
rate_error = np.max(np.abs(direct / closed - 1))
assert rate_error < 1e-3

# Detailed balance between the two kinds of valley
e_up = 0.5 - GAP - IV
forward = dos(MASS[0], 0.5) * scattering_rates(0, 0.5)[4]
backward = 4 * dos(MASS[1], e_up) * scattering_rates(1, e_up)[3]
assert abs(forward / backward / np.exp(IV / KT) - 1) < 1e-9

# Polar deflection: mean cosine from the sampler and from the 1/q^2 density
e_in, e_out = 0.1, 0.1 - POP
mean_sampler = 0.5 * np.sum(
    weights * polar_cosine(e_in, e_out, (nodes + 1) / 2))
density = 1 / (e_in + e_out - 2 * np.sqrt(e_in * e_out) * nodes)
mean_density = np.sum(weights * nodes * density) / np.sum(weights * density)
assert abs(mean_sampler - mean_density) < 1e-8

# Rate table; all thresholds fall on bin edges
BIN, E_CAP = 5e-4, 3.0
NB = int(round(E_CAP / BIN))
centres = (np.arange(NB) + 0.5) * BIN
table = np.array([scattering_rates(v, centres) for v in (0, 1)])
GAMMA = 1.05 * table.sum(axis=1).max()

# Exact flight law on a path starting at k = 0, by quadrature
TEST_FIELD = 1.0e6
k_speed = Q * TEST_FIELD / HBAR
times = np.linspace(0, 2.5e-12, 40001)
path_rate = scattering_rates(0, BAND[0] * (k_speed * times)**2).sum(axis=0)
survival = np.exp(-cumulative_trapezoid(path_rate, times, initial=0))
mean_flight = trapezoid(survival, times)


def sample_flights(bound, number):
    elapsed = np.zeros(number)
    alive = np.arange(number)
    candidates = 0
    while alive.size:
        elapsed[alive] += rng.standard_exponential(alive.size) / bound
        candidates += alive.size
        energy = BAND[0] * (k_speed * elapsed[alive])**2
        rate = scattering_rates(0, energy).sum(axis=0)
        alive = alive[rng.random(alive.size) * bound >= rate]
    return elapsed, candidates / number


def cdf_distance(sample):
    ordered = np.sort(sample)
    exact = np.interp(ordered, times, 1 - survival)
    rank = np.arange(ordered.size)
    return max(np.max(np.abs(exact - rank / ordered.size)),
               np.max(np.abs(exact - (rank + 1) / ordered.size)))


N_FLIGHT = 60000
flights, candidates = sample_flights(GAMMA, N_FLIGHT)
flights2, candidates2 = sample_flights(2 * GAMMA, N_FLIGHT)
flights_bad, _ = sample_flights(0.1 * GAMMA, N_FLIGHT)
ks_limit = 2 / np.sqrt(N_FLIGHT)
ks1, ks2 = cdf_distance(flights), cdf_distance(flights2)
ks_bad = cdf_distance(flights_bad)
ks_frozen = np.max(np.abs(np.exp(-path_rate[0] * times) - survival))
assert ks1 < ks_limit and ks2 < ks_limit
assert ks_bad > 0.05 and ks_frozen > 0.05
assert abs(candidates / (GAMMA * mean_flight) - 1) < 0.02
assert abs(candidates2 / (2 * GAMMA * mean_flight) - 1) < 0.02

# Ensemble Monte Carlo, all fields advanced together
fields = np.array([0, 1, 2, 2.5, 3, 3.5, 4, 4.5, 5, 6, 8.0])   # kV/cm
N_EL, STEPS, DISCARD = 2000, 2600, 800
n_all = N_EL * fields.size
force_k = np.repeat(fields * 1e5 * Q / HBAR, N_EL)
cumulative = np.cumsum(table, axis=1) / GAMMA
cumulative = cumulative.transpose(0, 2, 1).reshape(2 * NB, 7).copy()
accept = cumulative[:, -1].copy()
phonon_gain = np.array([0, POP, -POP, IV, -IV, IV, -IV])
loss_rate = -np.einsum('vjb,j->vb', table, phonon_gain).ravel()
energy_change = np.array([phonon_gain, phonon_gain])
energy_change[0, 3:5] -= GAP
energy_change[1, 3:5] += GAP
k_to_v = HBAR / MASS

# Start: thermal energy plus one polar phonon energy. This is not equilibrium,
# but energies modulo POP, nearly conserved at zero field, are thermal.
valley = np.zeros(n_all, dtype=np.int64)
e_start = rng.gamma(1.5, KT, n_all) + POP
k_start = np.sqrt(e_start / BAND[0])
mu_start = 2 * rng.random(n_all) - 1
kz = k_start * mu_start
kp2 = k_start**2 * (1 - mu_start**2)
time_sum, path_sum = np.zeros(n_all), np.zeros(n_all)
time_upper, path_upper = np.zeros(n_all), np.zeros(n_all)
energy_sum, loss_sum = np.zeros(n_all), np.zeros(n_all)
max_energy = 0.0
for step in range(STEPS):
    dt = rng.standard_exponential(n_all) / GAMMA
    dk = force_k * dt
    dz = k_to_v[valley] * dt * (kz + 0.5 * dk)
    kz += dk
    energy = BAND[valley] * (kz * kz + kp2)
    max_energy = max(max_energy, energy.max())
    assert max_energy < E_CAP           # GAMMA bounds the rate below E_CAP
    row = valley * NB + (energy / BIN).astype(np.int64)
    if step >= DISCARD:
        time_sum += dt
        path_sum += dz
        time_upper += dt * valley
        path_upper += dz * valley
        energy_sum += energy
        loss_sum += loss_rate[row]
    if step == (STEPS + DISCARD) // 2 - 1:
        time_half, path_half = time_sum.copy(), path_sum.copy()
    u = rng.random(n_all)
    hit = np.flatnonzero(u < accept[row])
    mech = (u[hit, None] >= cumulative[row[hit]]).sum(axis=1)
    old_valley, e_old = valley[hit], energy[hit]
    e_new = np.maximum(e_old + energy_change[old_valley, mech], 1e-9)
    new_valley = np.where((mech == 3) | (mech == 4),
                          1 - old_valley, old_valley)
    r = rng.random(hit.size)
    cos_t = 2 * r - 1
    polar = np.flatnonzero((mech == 1) | (mech == 2))
    cos_t[polar] = polar_cosine(e_old[polar], e_new[polar], r[polar])
    mu = np.clip(kz[hit] / np.sqrt(e_old / BAND[old_valley]), -1, 1)
    phi = 2 * PI * rng.random(hit.size)
    mu = mu * cos_t + np.sqrt((1 - mu**2) * (1 - cos_t**2)) * np.cos(phi)
    mu = np.clip(mu, -1, 1)
    k2_new = e_new / BAND[new_valley]
    kz[hit] = np.sqrt(k2_new) * mu
    kp2[hit] = k2_new * (1 - mu**2)
    valley[hit] = new_valley


def by_field(x):
    return x.reshape(fields.size, N_EL)


total_time = by_field(time_sum).sum(axis=1)
v = by_field(path_sum).sum(axis=1) / total_time
residual = by_field(path_sum) - v[:, None] * by_field(time_sum)
v_err = residual.std(axis=1, ddof=1) * np.sqrt(N_EL) / total_time
upper_time = by_field(time_upper).sum(axis=1)
upper_path = by_field(path_upper).sum(axis=1)
f_upper = upper_time / total_time
samples = N_EL * (STEPS - DISCARD)
mean_energy = by_field(energy_sum).sum(axis=1) / samples
loss = by_field(loss_sum).sum(axis=1) / samples

# Zero field: each ladder of energies spaced by POP has its own thermal mean
remainder = e_start[:N_EL] % POP
rungs = remainder[:, None] + POP * np.arange(30)
rung_weight = np.sqrt(rungs) * np.exp(-rungs / KT)
ladder_mean = (rungs * rung_weight).sum(axis=1) / rung_weight.sum(axis=1)
electron_mean = energy_sum[:N_EL] / (STEPS - DISCARD)
middle = (remainder > POP / 9) & (remainder < POP / 2)
upper_half = remainder >= POP / 2
ladder_pairs = [(electron_mean[g].mean(), ladder_mean[g].mean())
                for g in (middle, upper_half)]
for sampled, predicted in ladder_pairs:
    assert abs(sampled / predicted - 1) < 0.03
assert abs(mean_energy[0] / (1.5 * KT) - 1) < 0.03
assert abs(v[0]) < 5 * v_err[0]

# Stationarity and power balance
v_first = by_field(path_half).sum(axis=1) / by_field(time_half).sum(axis=1)
v_second = (by_field(path_sum - path_half).sum(axis=1)
            / by_field(time_sum - time_half).sum(axis=1))
assert np.all(np.abs(v_first - v_second) < 10 * v_err)
power = fields * 1e5 * v                 # eV/s per electron
high = fields >= 3
balance_error = np.max(np.abs(loss[high] / power[high] - 1))
assert balance_error < 0.03

# Velocity peak from a cubic fit, with sampling noise propagated
near = (fields >= 2.5) & (fields <= 5)
fine = np.linspace(2.5, 5, 1001)


def fitted_peak(values):
    curve = np.polyval(np.polyfit(fields[near] - 3.5, values, 3), fine - 3.5)
    return fine[np.argmax(curve)], curve.max()


peak_field, peak_v = fitted_peak(v[near])
trials = np.array([fitted_peak(v[near] + v_err[near]
                               * rng.standard_normal(near.sum()))
                   for _ in range(300)])
peak_field_err, peak_v_err = trials.std(axis=0)
top = np.argmax(v)
assert v[top] - v[1] > 5 * np.hypot(v_err[top], v_err[1])
assert v[top] - v[-1] > 5 * np.hypot(v_err[top], v_err[-1])
assert 2.5 < peak_field < 4.5

# Split of the velocity drop from the highest grid point to the last field
pair = np.array([top, fields.size - 1])
f2 = f_upper[pair]
v_low = (v[pair] - upper_path[pair] / total_time[pair]) / (1 - f2)
v_up = upper_path[pair] / upper_time[pair]
drop = v[top] - v[-1]
transfer = (f2[1] - f2[0]) * np.mean(v_low - v_up)
within_low = np.mean(1 - f2) * (v_low[0] - v_low[1])
within_up = np.mean(f2) * (v_up[0] - v_up[1])
assert transfer > 0.5 * drop

print(f"temperature {TEMP:.0f} K, kT {1e3*KT:.2f} meV")
print(f"masses Gamma, L: {MASS_REL[0]:.3f}, {MASS_REL[1]:.3f} m_e")
print(f"valley separation {GAP:.3f} eV; L valleys {VALLEYS[1]}")
print(f"phonons polar, intervalley: {1e3*POP:.0f}, {1e3*IV:.0f} meV")
print(f"phonon occupations: {N_POP:.4f}, {N_IV:.4f}")
print(f"eps_inf {EPS_INF:.1f}, eps_s {EPS_S:.1f}, kappa {KAPPA:.5f}")
print(f"acoustic potential {D_AC:.1f} eV; c_l {C_L:.2e} N/m^2")
print(f"intervalley coupling (Gamma-L and L-L) {D_IV/100:.1e} eV/cm")
print(f"density {DENSITY:.0f} kg/m^3")
for vv, ee in ((0, 0.02), (0, 0.1), (0, 0.4), (1, 0.1)):
    rr = scattering_rates(vv, ee) / 1e12
    print(f"{('Gamma', 'L')[vv]} E={ee:.2f} eV, rates in 1/ps: ac {rr[0]:.3f}"
          f" polar {rr[1]:.3f} {rr[2]:.3f}")
    print(f"   Gamma-L {rr[3]:.3f} {rr[4]:.3f} L-L {rr[5]:.3f} {rr[6]:.3f}"
          f" total {rr.sum():.3f}")
print(f"golden-rule max relative error {rate_error:.1e}")
print(f"mean polar cosine, 0.1 eV emission: {mean_density:.4f}")
print(f"self-scattering constant {GAMMA/1e12:.2f} 1/ps")
print(f"flight test: field {TEST_FIELD/1e5:.0f} kV/cm, flights {N_FLIGHT}")
print(f"rate at flight start {path_rate[0]/1e12:.3f} 1/ps")
print(f"mean flight: exact {mean_flight*1e12:.4f} ps,"
      f" sampled {flights.mean()*1e12:.4f} ps")
print(f"candidates per flight {candidates:.3f},"
      f" predicted {GAMMA*mean_flight:.3f}")
print(f"CDF distance: G {ks1:.4f}, 2G {ks2:.4f}, limit {ks_limit:.4f}")
print(f"CDF distance: 0.1G {ks_bad:.4f}, frozen rate {ks_frozen:.4f}")
print(f"electrons per field {N_EL}; candidate flights each {STEPS}")
print(f"discarded {DISCARD} flights = {DISCARD/GAMMA*1e12:.1f} ps;"
      f" kept {(STEPS-DISCARD)/GAMMA*1e12:.1f} ps")
print("F kV/cm | v 1e7 cm/s | std error | L fraction | mean E meV")
for i, field in enumerate(fields):
    print(f"{field:5.1f}  {v[i]/1e5:8.4f}  {v_err[i]/1e5:7.4f}"
          f"  {f_upper[i]:8.5f}  {1e3*mean_energy[i]:8.2f}")
print(f"equilibrium energy 3kT/2 = {1500*KT:.2f} meV")
for name, (sampled, predicted) in zip(("4-18", "18-36"), ladder_pairs):
    print(f"F=0, lowest rung {name} meV: mean E {1e3*sampled:.2f},"
          f" predicted {1e3*predicted:.2f} meV")
print(f"max power-balance error, F >= 3 kV/cm: {100*balance_error:.2f} %")
print(f"largest kinetic energy met {max_energy:.2f} eV")
print(f"v/F at 1 kV/cm: {v[1]*100/1000:.0f} cm^2/(V s)")
print(f"fitted peak field {peak_field:.2f} +- {peak_field_err:.2f} kV/cm")
print(f"fitted peak velocity {peak_v/1e5:.3f} +- {peak_v_err/1e5:.3f}"
      " 1e7 cm/s")
for j, i in enumerate(pair):
    print(f"F={fields[i]:.1f} kV/cm: v_Gamma {v_low[j]/1e5:.3f},"
          f" v_L {v_up[j]/1e5:.3f} 1e7 cm/s")
print(f"velocity drop between these fields {drop/1e5:.3f} 1e7 cm/s")
print(f"parts: transfer {transfer/1e5:.3f}, within Gamma"
      f" {within_low/1e5:.3f}, within L {within_up/1e5:.3f}")
print("all tests passed")
```

Running it gives:

```
temperature 300 K, kT 25.85 meV
masses Gamma, L: 0.067, 0.220 m_e
valley separation 0.300 eV; L valleys 4
phonons polar, intervalley: 36, 30 meV
phonon occupations: 0.3306, 0.4563
eps_inf 10.9, eps_s 12.9, kappa 0.01422
acoustic potential 7.0 eV; c_l 1.40e+11 N/m^2
intervalley coupling (Gamma-L and L-L) 5.0e+08 eV/cm
density 5400 kg/m^3
Gamma E=0.02 eV, rates in 1/ps: ac 0.116 polar 2.394 0.000
   Gamma-L 0.000 0.000 L-L 0.000 0.000 total 2.510
Gamma E=0.10 eV, rates in 1/ps: ac 0.258 polar 1.994 6.867
   Gamma-L 0.000 0.000 L-L 0.000 0.000 total 9.119
Gamma E=0.40 eV, rates in 1/ps: ac 0.517 polar 1.490 5.856
   Gamma-L 1.183 2.770 L-L 0.000 0.000 total 11.815
L E=0.10 eV, rates in 1/ps: ac 1.538 polar 3.613 12.443
   Gamma-L 0.090 0.268 L-L 0.887 2.077 total 20.916
golden-rule max relative error 6.3e-06
mean polar cosine, 0.1 eV emission: 0.5699
self-scattering constant 36.52 1/ps
flight test: field 10 kV/cm, flights 60000
rate at flight start 2.588 1/ps
mean flight: exact 0.2140 ps, sampled 0.2145 ps
candidates per flight 7.817, predicted 7.814
CDF distance: G 0.0052, 2G 0.0056, limit 0.0082
CDF distance: 0.1G 0.1971, frozen rate 0.2680
electrons per field 2000; candidate flights each 2600
discarded 800 flights = 21.9 ps; kept 49.3 ps
F kV/cm | v 1e7 cm/s | std error | L fraction | mean E meV
  0.0   -0.0013   0.0068   0.00041     38.94
  1.0    0.8021   0.0065   0.00098     41.97
  2.0    1.4586   0.0067   0.02126     52.63
  2.5    1.6917   0.0069   0.06327     61.94
  3.0    1.8193   0.0072   0.13962     71.90
  3.5    1.8187   0.0081   0.25769     80.93
  4.0    1.7496   0.0079   0.36691     88.39
  4.5    1.6357   0.0079   0.47389     92.12
  5.0    1.5384   0.0072   0.55635     94.83
  6.0    1.3927   0.0060   0.67150     97.69
  8.0    1.2915   0.0046   0.77847    104.87
equilibrium energy 3kT/2 = 38.78 meV
F=0, lowest rung 4-18 meV: mean E 34.03, predicted 33.86 meV
F=0, lowest rung 18-36 meV: mean E 44.85, predicted 44.70 meV
max power-balance error, F >= 3 kV/cm: 0.93 %
largest kinetic energy met 1.81 eV
v/F at 1 kV/cm: 8021 cm^2/(V s)
fitted peak field 3.26 +- 0.02 kV/cm
fitted peak velocity 1.832 +- 0.006 1e7 cm/s
F=3.0 kV/cm: v_Gamma 2.070, v_L 0.278 1e7 cm/s
F=8.0 kV/cm: v_Gamma 3.588, v_L 0.638 1e7 cm/s
velocity drop between these fields 0.528 1e7 cm/s
parts: transfer 1.515, within Gamma -0.821, within L -0.166
all tests passed
```
